\section*{How Much Chlorine Lone-Pair Mixing Widens the Silylene Singlet-Triplet Gap}

\section{The decision that hangs on the gap}

A gas-phase mechanism for silicon epitaxy contains silylenes: SiH$_2$ when the source is silane, SiCl$_2$ when it is a chlorosilane. Whoever writes the mechanism must decide whether the triplet state needs its own entry, and whether the gap of SiH$_2$ can be carried over to SiCl$_2$ by adding a correction for lone-pair donation. At 1400~K, $k_BT=0.121$~eV, so an error of 0.7~eV in the gap changes the equilibrium triplet population by a factor of several hundred.

The gap is $E(\text{triplet})-E(\text{singlet})$, positive when the singlet is lower. In the singlet, the in-plane silicon lone pair $n$ holds two electrons and the silicon $3p$ orbital normal to the molecular plane, called $p$, is formally empty. In the triplet, $n$ and $p$ hold one electron each. A vertical gap has both states at the singlet geometry; an adiabatic gap has each state at its own minimum, here without zero-point energy.

It is tempting to say that chlorine widens the gap because its lone pairs raise $p$. That statement mixes several contributions. They are separated below, beginning with the one that a three-orbital model describes.

\section{Resonance with the lone pairs}

\subsection{Reduction by symmetry}

Let $l_1$ and $l_2$ be the out-of-plane chlorine lone-pair orbitals, normalised and orthogonal to each other. With $F$ the one-electron Hamiltonian,
\begin{align}
\langle p|F|p\rangle&=\alpha_{\rm Si}, & \langle l_i|F|l_i\rangle&=\alpha_{\rm Cl}, & \langle l_1|F|l_2\rangle&=\gamma,\\
\langle p|F|l_i\rangle&=h, & \langle p|l_i\rangle&=s .
\end{align}
The two Si--Cl bonds are equivalent, so $h$ and $s$ are the same for both. Define $l_\pm=(l_1\pm l_2)/\sqrt2$. Then
\begin{align}
\langle p|F|l_-\rangle&=(h-h)/\sqrt2=0, & \langle p|l_-\rangle&=0,\\
h_+\equiv\langle p|F|l_+\rangle&=\sqrt2\,h, & s_+\equiv\langle p|l_+\rangle&=\sqrt2\,s,\\
\varepsilon_\pm\equiv\langle l_\pm|F|l_\pm\rangle&=\tfrac12(2\alpha_{\rm Cl}\pm2\gamma)=\alpha_{\rm Cl}\pm\gamma .
\end{align}
Also $\langle l_+|F|l_-\rangle=(\alpha_{\rm Cl}-\alpha_{\rm Cl})/2=0$. The combination $l_-$ is a spectator, and a two-level problem remains.

\subsection{Removing the overlap}

An electron entering $p$ must be orthogonal to the filled $l_+$. The normalised orbital that meets this condition is
\begin{equation}
p'=\frac{p-s_+l_+}{\sqrt{1-s_+^2}},
\end{equation}
because the squared norm of the numerator is $1-2s_+^2+s_+^2=1-s_+^2$. Its energy and its coupling to $l_+$ are
\begin{align}
\alpha'&=\frac{\alpha_{\rm Si}-2s_+h_++s_+^2\varepsilon_+}{1-s_+^2},\label{eq:alpha}\\
v&=\langle l_+|F|p'\rangle=\frac{h_+-s_+\varepsilon_+}{\sqrt{1-s_+^2}} .\label{eq:v}
\end{align}
The difference $\alpha'-\alpha_{\rm Si}$ is the rise due to overlap repulsion. It is present before any charge is donated.

\subsection{The rise and the electron count}

The levels of the coupled pair satisfy $(\varepsilon_+-E)(\alpha'-E)-v^2=0$. Write the upper level as $E=\alpha'+\delta$ and put $\Delta=\alpha'-\varepsilon_+>0$. The first factor becomes $-(\Delta+\delta)$ and the second $-\delta$, so
\begin{equation}
\delta^2+\Delta\,\delta-v^2=0,\qquad
\delta=\sqrt{\frac{\Delta^2}{4}+v^2}-\frac{\Delta}{2}.
\label{eq:delta}
\end{equation}
The positive root belongs to the upper level. The two levels add up to $\varepsilon_++\alpha'$, so the lower one lies at $\varepsilon_+-\delta$.

The singlet has four electrons in these three orbitals and the triplet has five. Relative to the uncoupled levels, their energies change by
\begin{align}
\text{singlet:}\quad &2(\varepsilon_+-\delta)+2\varepsilon_--(2\varepsilon_++2\varepsilon_-)=-2\delta,\\
\text{triplet:}\quad &2(\varepsilon_+-\delta)+(\alpha'+\delta)-(2\varepsilon_++\alpha')=-\delta .
\end{align}
In the triplet line the unchanged $2\varepsilon_-$ has been cancelled. The gap therefore changes by $-\delta-(-2\delta)=+\delta$. Both states gain from mixing; the gap widens because the triplet's fifth electron gives back half of the gain. This holds for fixed nuclei and one-electron levels that do not respond to the transferred charge.

\subsection{Numbers for SiCl$_2$}

The parameters come from a PBE calculation in the def2-SVP basis, at the Hartree--Fock singlet geometry (2.09~\AA, $101.5^\circ$), with donation from the chlorine lone pairs into silicon forbidden. None is fitted to a gap:
\begin{align}
\alpha_{\rm Si}&=-5.654~\text{eV}, & \alpha_{\rm Cl}&=-7.734~\text{eV}, & \gamma&=-0.160~\text{eV},\\
h&=-2.789~\text{eV}, & s&=0.2039 .
\end{align}
Hence $\varepsilon_+=-7.893$~eV, $h_+=-3.944$~eV, $s_+=0.2884$ and $s_+^2=0.0832$. Equations (\ref{eq:alpha}) to (\ref{eq:delta}) give, in eV,
\begin{align}
\alpha'&=\frac{-5.654+2.275-0.656}{0.917}=-4.40,\\
v&=\frac{-3.944+2.276}{0.958}=-1.74,\qquad \Delta=-4.40+7.89=3.49,\\
\delta&=\sqrt{1.746^2+1.743^2}-1.746=0.72 .
\end{align}
The upper level is then $-4.401+0.721=-3.680$~eV, which is also what direct diagonalisation of the three-orbital problem with overlap gives.

\subsection{Weak mixing, and a single chlorine}

For $|v|\ll\Delta$, expanding the root in (\ref{eq:delta}) gives
\begin{equation}
\delta=\frac{v^2}{\Delta}\left(1-\frac{v^2}{\Delta^2}+\dots\right).
\end{equation}
Here $v^2/\Delta^2=0.25$, and the leading term, 0.87~eV, is 21\% above the full $\delta$. The weak-mixing formula is thus only a rough approximation to the model's own root here. In the opposite limit, $\Delta\to0$, the rise tends to $|v|$.

With one chlorine, $h_+$, $s_+$ and $\varepsilon_+$ are replaced by $h$, $s$ and $\alpha_{\rm Cl}$. If the SiCl$_2$ parameters are kept, which is an assumption about SiHCl that has not been tested, then $\alpha'=-5.05$~eV, $v=-1.24$~eV, $\Delta=2.69$~eV and $\delta=0.48$~eV. In this model the second chlorine adds only 0.24~eV. There are two reasons. Doubling $v^2$ at fixed $\Delta$ would raise $\delta$ to 0.86~eV, less than twice 0.48, because of the square root. The second lone pair also increases $\Delta$ to 3.49~eV: it pushes $\alpha'$ up by 0.65~eV, and the coupling $\gamma$ puts $\varepsilon_+$ 0.16~eV below $\alpha_{\rm Cl}$. This, with a $v^2$ slightly less than doubled, brings $\delta$ down to 0.72~eV.

\section{Resonance in self-consistent energies}

The electron count can be confronted with total energies. Singlet and triplet SiCl$_2$ are each computed twice at the same geometry, with the mixing forbidden and with it allowed:
\begin{center}
\begin{tabular}{lcc}
 & model (eV) & PBE (eV)\\
singlet gain & $2\delta=1.44$ & 1.47\\
triplet gain & $\delta=0.72$ & 0.66\\
widening of gap & $\delta=0.72$ & 0.81
\end{tabular}
\end{center}
The ratio of triplet to singlet gain is 0.45, against 1/2 in the model, and $\delta$ is 11\% below the self-consistent widening.

This agreement should not be read as precision. It depends on taking the levels from PBE: with Hartree--Fock levels in the same basis, where the empty $p$ lies much higher, the same recipe gives $\delta=0.20$~eV against a Hartree--Fock resonance widening of 0.52~eV, although the ratio of gains stays near 1/2 (0.48); these values are not in the output below. The model also omits several effects. The combination $l_-$, a spectator in the model, can donate into a silicon $d$ orbital; allowing this alone lowers the PBE singlet by about 0.18~eV and the triplet by about 0.15~eV, and both amounts are part of the PBE gains in the table. Without them the gains would be about 1.29 and 0.51~eV and their ratio about 0.39, so the closeness to the model comes partly from a channel that the model lacks. Two further effects shift the upper level in opposite directions. In the same potential, the full out-of-plane basis puts the upper level at $-3.87$~eV, 0.19~eV below the three-orbital value. Letting the charge respond to donation then lifts it by 0.35~eV, to $-3.53$~eV. Each correction is a sizeable fraction of $\delta$.

The separation itself also has a convention in it. In the triplet with mixing forbidden, the lone pairs keep the shape they have in the corresponding singlet. Their relaxation is thus counted in the triplet gain, which makes the quoted widening somewhat too small. Letting the lone pairs relax within the chlorine functions raises the widening by only about 0.03~eV, a value that is not in the output below.

\section{What resonance does not explain}

\subsection{The remainder and the bond angle}

The vertical PBE gap is 0.98~eV in SiH$_2$ and 2.37~eV in SiCl$_2$, a widening of 1.39~eV. Resonance supplies 0.81~eV of it, or 58\%. The other 0.58~eV is already there when donation is forbidden.

These shares belong to PBE in the def2-SVP basis. Donation is forbidden by confining the lone pairs to basis functions centred on chlorine, and a larger set of such functions can itself describe part of the charge near silicon. With def2-TZVP functions, leaving out the $f$ functions in SiCl$_2$, the total widening is nearly the same, 1.36~eV, but resonance supplies only about 0.53~eV of it, or 39\%. The total is thus much less sensitive to the basis than its division into parts. The method matters too: Hartree--Fock energies in def2-SVP give a widening of 1.18~eV, of which resonance supplies 0.52~eV, or 44\%. Neither the larger-basis values nor this Hartree--Fock division is in the output below; the numbers that follow are again for PBE in def2-SVP.

Geometry works against the widening. Opening SiH$_2$ from its own $93.6^\circ$ to the $101.5^\circ$ of SiCl$_2$, with the Si--H length held fixed, narrows its gap from 0.98 to 0.75~eV. The full account is
\begin{equation}
\underbrace{-0.24}_{\text{angle}}+\underbrace{0.82}_{\text{H}\to\text{Cl, no donation}}+\underbrace{0.81}_{\text{resonance}}=1.39~\text{eV}.
\end{equation}
At this common angle and in this small basis, resonance and the other effects of chlorine have about equal weight; in the larger basis resonance has less. The middle term also contains the change of bond length.

\subsection{Which levels move}

The levels show what the 0.58~eV left without donation is made of, that is, the angle term and the middle term together. From SiH$_2$ to SiCl$_2$ without donation, each at its own geometry, the contributions to the distance between $p$ and $n$ are
\begin{align}
\text{fall of } n:\quad & -5.667-(-6.694)=+1.03~\text{eV},\\
\text{change of bare } p:\quad & -5.654-(-3.975)=-1.68~\text{eV},\\
\text{overlap repulsion}:\quad & -4.401-(-5.654)=+1.25~\text{eV}.
\end{align}
Their sum is $+0.60$~eV, close to the 0.58~eV found from total energies. Kohn--Sham level distances are not gaps: in SiH$_2$ the distance is 1.69~eV and the gap 0.98~eV. Only the changes are compared here, and one pair of molecules does not show that they agree in general.

Both levels thus lie lower in SiCl$_2$, and the bare $p$ falls further than $n$. The level $n$ of SiCl$_2$ is not a pure silicon level: a Mulliken count places only about half of it on silicon, so its fall cannot be read as the shift of a silicon orbital alone. The lone pairs then raise $p$ by $1.25+0.72=1.97$~eV, which exceeds its fall by about 0.3~eV. Once the full basis and the response of the charge are included, the empty level of SiCl$_2$ lies 0.45~eV above that of SiH$_2$.

\subsection{What the word ``because'' can carry}

The verdict depends on the reference chosen for $p$. If the reference is $p'$, already orthogonal to the lone pairs, their effect is resonance alone, and it accounts for 58\% of the PBE widening in def2-SVP and about 40\% in the larger basis. If the reference is the bare $p$, the lone pairs raise it by 1.97~eV. That exceeds the whole widening, and the other changes together bring the levels $p$ and $n$ closer by 0.65~eV.

The second account rests on two large terms that nearly cancel, and the bare $p$ is not a state an electron can occupy while the lone pairs are filled. Its low energy probably reflects, in part, the penetration of its tail into the attractive field of chlorine, which orthogonality then forbids; this reading was not tested. The first account compares total energies of states that obey the exclusion principle and is the safer one to quote, provided the method and the basis are named along with the percentage. Under either account, adding $\delta$ to the gap of SiH$_2$ does not give the gap of SiCl$_2$.

\section{Consequence for epitaxy}

Frozen-core CCSD(T) in the same small basis, with each state at its Hartree--Fock minimum, gives adiabatic gaps of 0.79~eV for SiH$_2$ and 2.24~eV for SiCl$_2$, a widening of 1.45~eV (140~kJ/mol). Relaxation of the triplet, at the Hartree--Fock level, is worth 0.37~eV in SiH$_2$ and 0.19~eV in SiCl$_2$. At that level it adds about 0.18~eV to the difference between the two molecules, a contribution that the fixed-nuclei model leaves out.

Conventional chlorosilane epitaxy runs at roughly 1400~K; selective growth from dichlorosilane runs several hundred kelvin cooler, which lowers the triplet share further. With three spin components in the triplet, the electronic population ratio at equilibrium is
\begin{align}
\text{SiH}_2:\quad &3\,e^{-0.786/0.1206}=4\times10^{-3},\\
\text{SiCl}_2:\quad &3\,e^{-2.239/0.1206}=3\times10^{-8}.
\end{align}
Silane processes usually run cooler, which lowers the first ratio; the common temperature serves the comparison. Had the SiCl$_2$ gap been estimated as $0.79+0.72=1.51$~eV, the ratio would have come out near $1\times10^{-5}$, about 400 times too large relative to the CCSD(T) value.

The gap of SiH$_2$ is known to be roughly 0.9~eV, so the computed value is about 0.1~eV low; an error of that size changes a ratio by a factor of two to three. The error for SiCl$_2$ was not determined; an error of 0.28~eV would change its ratio tenfold. Rotational and vibrational factors, zero-point energy and spin-orbit coupling are also left out. None of these is likely to make up the five orders of magnitude between the two molecules. The assumption a reactor can break more seriously is equilibrium between the spin states: a reaction that forms triplets directly can hold their number above these ratios. Where no such source acts, triplet SiCl$_2$ can be left out of the mechanism unless it reacts some ten million times faster than the singlet in the step of interest. For SiH$_2$, a few triplets per thousand matter if the triplet reacts some hundred times faster than the singlet in the step of interest. The remaining digits are in the numerical output below.

\section*{Computed results}
\begin{verbatim}
SiH2 singlet bond length (HF): 1.516 angstrom
SiH2 singlet bond angle (HF): 93.6 degree
SiH2 triplet bond length (HF): 1.477 angstrom
SiH2 triplet bond angle (HF): 118.4 degree
SiCl2 singlet bond length (HF): 2.089 angstrom
SiCl2 singlet bond angle (HF): 101.5 degree
SiCl2 triplet bond length (HF): 2.067 angstrom
SiCl2 triplet bond angle (HF): 117.7 degree
SiCl2 bare Si p level: -5.654 eV
SiCl2 Cl lone-pair level: -7.734 eV
Cl-Cl coupling gamma: -0.160 eV
Si-Cl matrix element h: -2.789 eV
Si-Cl overlap s: 0.2039 (no unit)
Symmetric lone-pair level: -7.893 eV
Orthogonalised Si p level: -4.401 eV
Level distance Delta: 3.492 eV
Coupling v: -1.743 eV
Rise of p by overlap: 1.253 eV
Rise of p by resonance, delta: 0.721 eV
Weak-mixing estimate v^2/Delta: 0.870 eV
Pi* level, three orbitals: -3.680 eV
Pi* level, full odd basis, same potential: -3.874 eV
Pi* level, self-consistent SiCl2: -3.528 eV
SiH2 n level: -5.667 eV
SiH2 p level: -3.975 eV
SiCl2 n level, mixing forbidden: -6.694 eV
Vertical gap SiH2 (PBE): 0.983 eV
Vertical gap SiH2 at SiCl2 angle (PBE): 0.747 eV
Vertical gap SiCl2, mixing forbidden (PBE): 1.565 eV
Vertical gap SiCl2, mixing allowed (PBE): 2.374 eV
Singlet gain from mixing: 1.468 eV
Triplet gain from mixing: 0.659 eV
Ratio triplet gain / singlet gain: 0.449 (no unit)
Total widening SiH2 to SiCl2: 1.391 eV
Pi part of widening, self-consistent: 0.809 eV
Remainder of widening: 0.582 eV
Pi share of widening: 58.2 percent
Model delta / self-consistent pi part: 0.891 (no unit)
Epitaxy temperature (rough typical): 1400 K
SiH2 triplet relaxation (UHF): 0.374 eV
SiH2 adiabatic gap (CCSD(T)): 0.786 eV
SiH2 triplet/singlet population ratio: 4.46e-03 (no unit)
SiCl2 triplet relaxation (UHF): 0.192 eV
SiCl2 adiabatic gap (CCSD(T)): 2.239 eV
SiCl2 triplet/singlet population ratio: 2.62e-08 (no unit)
Adiabatic widening (CCSD(T)): 1.453 eV
Adiabatic widening (CCSD(T)): 140.2 kJ/mol
\end{verbatim}
